Two derivations of the Schottky-Nordheim barrier equation

Anyone who computes tunnelling leakage through a gate insulator must decide how to treat the image force. It can be dropped, the barrier integral can be evaluated anew for every field, barrier height and electron energy, or one function of one variable can be used throughout. The third choice is open because the correction v to the Fowler-Nordheim exponent depends on a single ratio f. This function obeys

f(1 − f) v″ = (3/16) v, 0 < f < 1.

The first choice can be costly: in the CaF₂ example below, dropping the image force lowers the leading WKB transmission exp(−G) by a factor of about 68; the prefactor omitted from that estimate makes the change in the full transmission somewhat smaller.

**The barrier and the function v**

The algebra is in atomic units. An electron at the Fermi level of a planar metal faces an insulator with barrier height φ, tunnelling mass m and dielectric constant K. A uniform field exerts on it a force F away from the metal. At distance x from the surface, its image of opposite charge lies at −x and attracts it with force 1/[K(2x)²]. Integrating this force from infinity gives the energy −1/(4Kx). The barrier measured from the Fermi level is therefore

M(x) = φ − Fx − 1/(4Kx).

Its top lies where F = 1/(4Kx²), that is, at x = 1/(2√(KF)). There the last two terms are equal and together lower the barrier by

Δ = √(F/K),

the Schottky lowering. Define

f = (Δ/φ)² = F/(Kφ²).

For f < 1 the top lies above the Fermi level and the electron has to tunnel. In the leading WKB approximation the transmission is exp(−G), with

G = 2 ∫ √(2mM) dx

taken between the zeros of M. This requires G to be large compared with one, and it leaves out a prefactor that also depends on the barrier shape.

Now set x = (φ/F)s. Then Fx = φs and 1/(4Kx) = F/(4Kφs) = φf/(4s), so

M = φR², R² = 1 − s − f/(4s).

The zeros satisfy s² − s + f/4 = 0:

s± = [1 ± √(1 − f)]/2.

With dx = (φ/F) ds, the exponent is G = 2√(2m)(φ^(3/2)/F) ∫ R ds. Without the image force, the integral is ∫₀¹ √(1 − s) ds = 2/3, which gives the triangular-barrier exponent

G₀ = 4√(2m) φ^(3/2)/(3F).

The correction v = G/G₀ is thus

v(f) = (3/2) ∫ R ds, from s₋ to s₊.

Field, barrier height and dielectric constant enter v through f alone, and the mass cancels in the ratio. The end values are v(0) = 1, because the barrier becomes triangular, and v(1) = 0, because the limits meet.

**First derivation: a total derivative on a loop**

Differentiate R² with respect to f at fixed s. From 2R ∂R/∂f = −1/(4s),

∂R/∂f = −1/(8sR),

∂²R/∂f² = [1/(8sR²)] ∂R/∂f = −1/(64s²R³).

On the real axis one differentiation is harmless. The moving limits contribute nothing, since R vanishes there, and

v′ = −(3/16) ∫ ds/(sR).

A second differentiation under the integral would produce 1/R³, which is not integrable at the limits. A complex path avoids this. Cut the s plane from s₋ to s₊. Since R also branches at s = 0, make a second cut from there along the negative real axis; the loop used here does not cross it. R has opposite signs on the two sides of the first cut, so a loop shrunk onto that cut collects the real integral twice, once its direction is chosen to make the result positive. Hence

v = (3/4) ∮ R ds.

The loop encloses s₋ and s₊ but leaves s = 0 outside. It can stay fixed while f changes slightly, and R is smooth and nonzero on it, so both derivatives may be taken under the integral. What must vanish is the loop integral of

T = f(1 − f) ∂²R/∂f² − (3/16)R.

It does so if T is the s-derivative of a function that returns to its starting value around the loop. Write P = sR² = s − s² − f/4, so that R = P^(1/2)s^(−1/2) and s²R³ = s^(1/2)P^(3/2). Then

T = −s^(−1/2)P^(−3/2) [f(1 − f)/64 + (3/16)P²].

Try W = q(s)/R = q s^(1/2)P^(−1/2). The product rule gives

dW/ds = s^(−1/2)P^(−3/2) [½(P − s dP/ds)q + sP dq/ds].

Because dP/ds = 1 − 2s, the first bracket is P − s dP/ds = s² − f/4. The condition dW/ds = T becomes

½(s² − f/4)q + s(s − s² − f/4) dq/ds = −f(1 − f)/64 − (3/16)P²,

with

P² = s⁴ − 2s³ + (1 + f/2)s² − (f/2)s + f²/16.

The right side has degree four, so take q = as² + bs + c and compare powers:

s⁴: a/2 − 2a = −3/16, so a = 1/8.

s³: b/2 − b + 2a = 3/8, so b = −1/4.

s²: c/2 − 5af/8 + b = −(3/16)(1 + f/2), so c = 1/8 − f/32.

s¹: −3fb/8 = 3f/32, which b = −1/4 satisfies.

s⁰: −fc/8 = −f/64 + f²/256, which the value of c satisfies.

Five conditions are met by three coefficients, and

q = [(1 − s)² − f/4]/8.

On a circuit around both s₋ and s₊, R changes sign twice and so returns to itself. W = q/R does the same, and the loop integral of dW/ds is zero. Therefore f(1 − f)v″ − (3/16)v = (3/4)∮T ds = 0.

The equation and the two end values fix v. If two solutions shared those values, their difference u would vanish at f = 0 and f = 1. At a positive interior maximum u″ could not be positive, yet the equation gives u″ = 3u/[16f(1 − f)] > 0. A negative minimum is excluded in the same way, so u = 0.

**Second derivation: a power series from the real integral**

This derivation uses neither complex paths nor second derivatives of R. Let g = 1 − f and place s symmetrically between its limits:

s = ½(1 + √g cos θ), 0 ≤ θ ≤ π.

Then P = (s − s₋)(s₊ − s) = (g/4) sin²θ and, apart from the direction of integration, ds = ½√g sin θ dθ. Since R = √(P/s),

R ds = (g/4) sin²θ dθ/√s,

1/√s = √2 (1 + √g cos θ)^(−1/2),

and the definition of v becomes

v = (3√2/8) g ∫₀^π sin²θ (1 + √g cos θ)^(−1/2) dθ.

For f > 0 we have √g < 1, so the binomial series converges uniformly in θ and can be integrated term by term. Odd powers of cos θ integrate to zero. What remains is

v = Σ aₙ gⁿ⁺¹, n = 0, 1, 2, …,

where aₙ = (3√2/8)βₙIₙ, βₙ is the binomial coefficient of the power 2n, and Iₙ = ∫₀^π sin²θ cos²ⁿθ dθ.

Two successive binomial factors give

βₙ₊₁/βₙ = (2n + ½)(2n + 3/2)/[(2n + 1)(2n + 2)].

For the angular factor let Cₙ = ∫₀^π cos²ⁿθ dθ. Integration by parts gives Cₙ₊₁ = Cₙ(2n + 1)/(2n + 2). Hence Iₙ = Cₙ − Cₙ₊₁ = Cₙ/(2n + 2), and

Iₙ₊₁/Iₙ = (2n + 1)/(2n + 4).

Multiplying the two ratios and dividing numerator and denominator by four,

aₙ₊₁/aₙ = (n + ¼)(n + ¾)/[(n + 1)(n + 2)].

Since d²/df² = d²/dg², the left side of the differential equation is g(1 − g) d²v/dg². Its coefficient of gⁿ⁺¹ is

(n + 2)(n + 1)aₙ₊₁ − (n + 1)n aₙ = [(n + ¼)(n + ¾) − n² − n] aₙ = (3/16)aₙ.

The coefficient of g⁰ vanishes on both sides. This is the same equation, now obtained power by power.

The series also supplies the solution. With I₀ = π/2, the first coefficient is a₀ = 3π/(8√2), and the ratio is that of a hypergeometric series:

v = [3π/(8√2)] (1 − f) ₂F₁(¼, ¾; 2; 1 − f).

**What each derivation assumes**

Both start from the same physical model: a planar electrode, a uniform field, a classical image force, a constant mass and the leading WKB exponent. Neither adds physics to the other. A different barrier shape changes R, and the equation then no longer follows from either argument.

The mathematical demands differ. The first derivation needs a loop that avoids the branch points, and a suitable W. It uses no end values and so does not single out v: a loop around 0 and s₋ gives another solution by the same algebra. The conditions v(0) = 1 and v(1) = 0 must be added. The second derivation uses √(1 − f) < 1 to integrate its series term by term. It follows the physical integral itself, so it selects the right solution and its normalization, but it shows less directly why so short an equation exists.

**The two ends of the range**

Near f = 1 the series gives v ≈ 0.833(1 − f). The exponent vanishes as the barrier top reaches the Fermi level, so the condition G ≫ 1 fails there even though v is still correctly calculated.

Near f = 0, use the real integral for v′ and divide it at a point η with f ≪ η ≪ 1. Below η, s₊ − s ≈ 1 and s₋ ≈ f/4, so this part of ∫ ds/(sR) is

∫ ds/√[s(s − f/4)] = 2 arcosh √(4η/f) ≈ ln(16η/f).

Above η the image term is negligible, and the other part is

∫ ds/[s√(1 − s)] = 2 artanh √(1 − η) ≈ ln(4/η).

The sum, ln(64/f), does not depend on η. Thus v′ ≈ (3/16) ln f − (9/8) ln 2, and integration from v(0) = 1 gives

v ≈ 1 + (3/16) f ln f − [(9/8) ln 2 + 3/16] f.

The logarithm comes from the region close to the metal and rules out an ordinary power series about f = 0. At f = 0.001 this expansion gives 0.997738, while Gauss-Legendre quadrature of the barrier integral gives 0.997737.

The same quadrature gives v = 0.859, 0.638, 0.348 and 0.084 at f = 0.1, 0.3, 0.6 and 0.9. All lie below the straight line 1 − f, as they must: v is positive inside the interval, so v″ is positive and the curve is convex. Forbes' approximation, 1 − f + (f ln f)/6, differs from v by at most 0.0024 in absolute value on a grid of 999 points from 0.001 to 0.999.

**A CaF₂ gate film**

Take a 6 nm CaF₂ film between metal electrodes, with φ = 3.0 eV, m equal to the free-electron mass, optical dielectric constant K = 2 and a field of 8 MV/cm. These are rough typical inputs; the barrier depends on the metal. The film voltage is 4.8 V, with any built-in voltage neglected.

The Schottky lowering is 0.759 eV, so

f = (0.759/3.0)² = 0.0640, v = 0.9048.

The triangular exponent is 44.37, and the image force reduces it to 44.37 × 0.9048 ≈ 40.1. The gain in exp(−G), from unrounded exponents, is about 68. The barrier is 3.63 nm (36.3 Å) wide and ends 3.69 nm from the emitter, inside the film. Beyond that point the electron travels as a wave that the second electrode partly reflects. The resulting interference depends on the film thickness and belongs to the prefactor left out here. That prefactor is of order one, but it differs between the two barriers. For a free-electron emitter with a Fermi energy between about 3 and 12 eV, with the image potential cut off at the band bottom and no second electrode, direct solution of the Schrödinger equation gives a prefactor of 1.6 to 2.0 for the triangular barrier and 0.8 to 1.5 for the rounded one. The gain in the full transmission at the Fermi level is then about 35 to 50 rather than 68. With an abrupt second electrode and a Fermi energy of 5.5 eV, the prefactor moves between about 0.5 and 3 as the thickness goes from 5.6 to 6.4 nm at fixed field.

Temperature enters through the thermal spread of the electrons around the Fermi level: states above it fill and states below it partly empty. Since df/dφ = −2f/φ, differentiating G = G₀v gives

1/d = dG/dφ = [3G₀/(2φ)] t, t = v − (4/3)f v′.

Here t = 1.016 and d = 2 × 3.0/(3 × 44.37 × 1.016) = 0.0444 eV. To first order in the normal energy E, measured from the Fermi level, transmission grows as exp(E/d). Summing over motion parallel to the surface, with free-electron mass m₀ in the emitter, gives

J = [m₀/(2π²)] ∫ kT ln(1 + e^(−E/kT)) e^(−G+E/d) dE.

At T = 0 the logarithmic factor becomes −E below the Fermi level and zero above it, so J = [m₀/(2π²)] d² e^(−G). For 0 < kT < d, one integration by parts and the substitution E = kTu leave

d kT ∫ e^(pu)/(1 + e^u) du, p = kT/d,

over the whole real line. Call this last integral Q. Shifting its path by 2πi multiplies it by e^(2πip), and the enclosed pole at u = iπ has residue −e^(iπp). Hence (1 − e^(2πip))Q = −2πi e^(iπp), or Q = π/sin(πp). The current therefore rises from its zero-temperature value by the factor

(πkT/d)/sin(πkT/d).

At 300 K, kT = 0.0259 eV and the factor is 1.89. Trapezoidal integration with the full energy dependence of G gives 1.90, and current densities of about 1 × 10⁻¹⁰ A/cm² at 0 K and 2 × 10⁻¹⁰ A/cm² at 300 K.

These currents are much less certain than v. Changing one assumption at a time, with the other inputs fixed, multiplies exp(−G) as follows:

- The static dielectric constant, roughly 7, instead of the optical one: 0.059.
- Two-band Franz dispersion, which replaces M by M(1 − M/E_g) with a gap E_g of roughly 12 eV: 14.
- A mass smaller by 10%: 7.8.
- Image charges from repeated reflection in both electrodes: 1.5.
- An image term −1/[4K(x + x₀)] with x₀ = 0.1 nm, and tunnelling from x = 0: 0.23.

The choice of dielectric constant depends on how fast the electron crosses. The semiclassical time is ∫ √(m/(2M)) dx = ½ dG/dφ = 1/(2d), or 7.4 fs here. During it a lattice vibration of roughly 0.06 eV advances by 0.06/(2 × 0.0444) ≈ 0.68 radian. The lattice is neither clearly frozen nor fully able to follow, so purely optical screening is itself an approximation. The classical image law is also strained near the metal, because the inner turning point lies at 0.061 nm, less than an atomic spacing.

For a real CaF₂ capacitor the chosen field is high: 0.8 of a rough breakdown field of 10 MV/cm, closer to a stress condition than to a comfortable operating point. Real films can also leak through defects and thin spots, which this model omits and whose effect is not estimated here. Of the five changes listed, screening and band dispersion alter exp(−G) most, each by more than a factor of ten and in opposite directions. The barrier height can matter more: since dG/dφ = 1/d, an error of 0.2 eV in φ changes exp(−G) by a factor of about e^(0.2/0.0444) ≈ 90. The differential equation and its two end values settle the image correction to the leading WKB exponent within the stated barrier model; an absolute leakage current needs better knowledge of the barrier itself.
